# Optimum length of a lossy push-pull Mach-Zehnder modulator: verification in Python

```python
# Result under test: a push-pull Mach-Zehnder modulator with lossy arms has
# its largest optical modulation amplitude (OMA) at the length
#     L_opt = arctan(kappa/alpha)/kappa,  which tends to 1/alpha for kappa << alpha.
# alpha : mean power-loss coefficient of the two arms (1/cm)
# kappa : phase difference between the arms per length in one state (rad/cm)
# r     : kappa/alpha;  psi : static bias phase (pi/2 at quadrature)
# OMA   : output power in state +1 minus output power in state -1
# Lengths are in cm, voltages in V, powers relative to the input unless stated.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import minimize_scalar


def output_power(length, state, loss, phase, psi=np.pi / 2):
    """Add the two arm fields; loss and phase hold (high, low) voltage values."""
    first, second = (0, 1) if state > 0 else (1, 0)
    field_1 = np.exp((-loss[first] / 2 + 1j * phase[first]) * length)
    field_2 = np.exp((-loss[second] / 2 + 1j * phase[second]) * length)
    return np.abs((field_1 + field_2 * np.exp(1j * psi)) / 2) ** 2


def field_oma(length, loss, phase, psi=np.pi / 2):
    return (output_power(length, 1, loss, phase, psi)
            - output_power(length, -1, loss, phase, psi))


def numerical_optimum(function, longest, points=40001):
    """Global search on a grid, then local refinement."""
    grid = np.linspace(0, longest, points)
    best = int(np.argmax(np.abs(function(grid))))
    assert 0 < best < points - 1
    found = minimize_scalar(lambda x: -abs(function(x)), method="bounded",
                            bounds=(grid[best - 1], grid[best + 1]),
                            options={"xatol": 1e-11})
    return found.x, -found.fun


def optimum_formula(alpha, kappa):
    return np.arctan(kappa / alpha) / kappa


# --- Amplitude law, with unequal arm losses and an imperfect bias ---
lengths = np.linspace(0, 6, 301)
test_loss, test_phase, test_psi = (0.7, 1.3), (5.9, 4.6), 1.2
law = np.sin(test_psi) * np.exp(-1.0 * lengths) * np.sin(1.3 * lengths)
law_error = np.max(np.abs(field_oma(lengths, test_loss, test_phase, test_psi) - law))
assert law_error < 1e-12

# --- Global optimum and its height, from summed fields, over many lobes ---
length_error, height_error, scaled_lengths = 0.0, 0.0, []
for r in (0.1, 0.3, 1.0, 5.0, 30.0):
    def oma_here(x):
        return field_oma(x, (0.7, 1.3), (2 + r, 2.0), test_psi)
    x_best, height = numerical_optimum(oma_here, max(12.0, 3 * np.pi / r))
    height_law = np.sin(test_psi) * r / np.hypot(1, r) * np.exp(-np.arctan(r) / r)
    length_error = max(length_error, abs(x_best / optimum_formula(1, r) - 1))
    height_error = max(height_error, abs(height / height_law - 1))
    assert 1 - r**2 / 3 < x_best < 1
    scaled_lengths.append(x_best)
assert length_error < 1e-6 and height_error < 1e-10
assert np.all(np.diff(scaled_lengths) < 0)
assert abs(30 * scaled_lengths[-1] - (np.pi / 2 - 1 / 30)) < 1 / 30**3

# --- Weak-drive limit, from the stationary point of the summed fields ---
mp.mp.dps = 40
r_weak = mp.mpf("0.001")


def precise_oma(x):
    powers = []
    for a1, a2, b1, b2 in ((0.75, 1.25, r_weak, 0), (1.25, 0.75, 0, r_weak)):
        total = (mp.exp((-mp.mpf(a1) / 2 + 1j * b1) * x)
                 + 1j * mp.exp((-mp.mpf(a2) / 2 + 1j * b2) * x)) / 2
        powers.append(mp.re(total) ** 2 + mp.im(total) ** 2)
    return powers[0] - powers[1]


x_weak = mp.findroot(lambda x: mp.diff(precise_oma, x), mp.mpf("0.99"))
coefficient_2 = (x_weak - 1) / r_weak**2
coefficient_4 = (x_weak - 1 + r_weak**2 / 3) / r_weak**4
penalty_coefficient = (1 - precise_oma(mp.mpf(1)) / precise_oma(x_weak)) / r_weak**4
weak_height = precise_oma(x_weak) / r_weak
assert abs(coefficient_2 + mp.mpf(1) / 3) < 1e-6
assert abs(coefficient_4 - mp.mpf(1) / 5) < 1e-6
assert abs(penalty_coefficient - mp.mpf(1) / 18) < 1e-6
assert abs(weak_height - mp.exp(-1)) < 1e-6


# --- Travelling-wave drive with attenuation gamma and walk-off delta ---
def travelling_oma(length, alpha, kappa, gamma, delta):
    rate = gamma - 1j * delta
    drive_length = np.abs((1 - np.exp(-rate * length)) / rate)
    return np.exp(-alpha * length) * np.sin(kappa * drive_length)


def time_domain_oma(length, alpha, kappa, gamma, delta):
    """Integrate the phase seen by light at each launch time; crest minus trough."""
    nodes, weights = np.polynomial.legendre.leggauss(24)
    z, w = length * (nodes + 1) / 2, length * weights / 2
    times = np.linspace(0, 2 * np.pi, 4001)
    phase = kappa * (np.cos(times[:, None] + delta * z) * np.exp(-gamma * z)) @ w
    power = output_power(1.0, 1, (alpha * length,) * 2, (phase, 0 * phase))
    return power.max() - power.min()


# --- Worked example: rough typical silicon depletion modulator ---
wavelength_nm, input_mW = 1310.0, 10.0
vpi_length, loss_dB = 2.0, 10.0            # V cm (one arm), dB/cm
bias, built_in, drive = 1.5, 0.9, 1.0      # V
alpha = loss_dB * np.log(10) / 10
print("EXAMPLE INPUTS (rough typical values)")
print(f"wavelength {wavelength_nm:.0f} nm; input power {input_mW:.1f} mW")
print(f"single-arm Vpi L {vpi_length:.2f} V cm; optical loss {loss_dB:.1f} dB/cm")
print(f"reverse bias {bias:.2f} V; built-in voltage {built_in:.2f} V")
print(f"alpha = {alpha:.4f} 1/cm; 1/alpha = {10 / alpha:.3f} mm")
print(f"power loss by a factor of e = {10 * np.log10(np.e):.3f} dB")
print("OPTIMUM AGAINST DRIVE (v = amplitude on each arm)")
for v in (0.1, 0.25, 0.5, 1.0):
    kappa = 2 * np.pi * v / vpi_length
    def example_oma(x):
        return field_oma(x, (alpha, alpha), (kappa / 2, -kappa / 2))
    best_length, best_oma = numerical_optimum(example_oma, 6.0)
    assert abs(best_length / optimum_formula(alpha, kappa) - 1) < 1e-6
    cost = 1 - example_oma(1 / alpha) / best_oma
    print(f"v {v:.2f} V: kappa {kappa:.4f} rad/cm, r {kappa / alpha:.4f}, "
          f"L_opt {10 * best_length:.3f} mm")
    print(f"   OMA {input_mW * best_oma:.4f} mW; OMA lost at 1/alpha {100 * cost:.4f} %")

kappa = 2 * np.pi * drive / vpi_length
best_length = optimum_formula(alpha, kappa)
arms = ((alpha, alpha), (kappa / 2, -kappa / 2))
high = input_mW * output_power(best_length, 1, *arms)
low = input_mW * output_power(best_length, -1, *arms)
print(f"WORKED CASE v = {drive:.2f} V")
print(f"alpha L_opt = {alpha * best_length:.4f}; kappa L_opt = {kappa * best_length:.4f} rad")
print(f"exp(-alpha L_opt) = {np.exp(-alpha * best_length):.4f}; "
      f"sin(kappa L_opt) = {np.sin(kappa * best_length):.4f}")
print(f"phase-shifter loss at L_opt = {loss_dB * best_length:.3f} dB")
print(f"P(+1) = {high:.4f} mW; P(-1) = {low:.4f} mW; OMA = {high - low:.4f} mW")
print(f"extinction ratio = {10 * np.log10(high / low):.2f} dB")

print("NEGLECTED EFFECTS, v = 1 V (rough inputs)")
# Phase and loss follow the square-root growth of the depletion width.
loss_slope_dB = 1.0                         # dB/cm per V at the bias point
voltages = np.array([bias + drive, bias - drive])
width_change = 2 * np.sqrt(built_in + bias) * (
    np.sqrt(built_in + voltages) - np.sqrt(built_in + bias))
junction_phase = np.pi / vpi_length * width_change
junction_loss = alpha - loss_slope_dB * np.log(10) / 10 * width_change
junction_length, junction_oma = numerical_optimum(
    lambda x: field_oma(x, junction_loss, junction_phase), 6.0)
junction_kappa = junction_phase[0] - junction_phase[1]
assert abs(junction_length / optimum_formula(junction_loss.mean(), junction_kappa) - 1) < 1e-6
print(f"loss slope {loss_slope_dB:.1f} dB/cm/V; junction kappa {junction_kappa:.4f} rad/cm")
print(f"junction mean alpha {junction_loss.mean():.4f} 1/cm; "
      f"L_opt {10 * junction_length:.3f} mm; OMA {input_mW * junction_oma:.4f} mW")

frequency, rf_loss_dB, index_mismatch = 25e9, 15.0, 0.3
gamma = rf_loss_dB * np.log(10) / 20
delta = 2 * np.pi * frequency * index_mismatch / (100 * const.c)
weak_rf, _ = numerical_optimum(lambda x: travelling_oma(x, alpha, 1e-3, gamma, 0), 3.0)
assert abs(weak_rf / (np.log(1 + gamma / alpha) / gamma) - 1) < 1e-6
for trial in (0.1, 0.2, best_length):
    direct = time_domain_oma(trial, alpha, kappa, gamma, delta)
    assert abs(direct / travelling_oma(trial, alpha, kappa, gamma, delta) - 1) < 2e-6
rf_length, rf_oma = numerical_optimum(
    lambda x: travelling_oma(x, alpha, kappa, gamma, delta), 1.0)
rf_at_static = travelling_oma(best_length, alpha, kappa, gamma, delta)
print(f"microwave: {frequency / 1e9:.0f} GHz, {rf_loss_dB:.0f} dB/cm, "
      f"index mismatch {index_mismatch:.2f}")
print(f"gamma = {gamma:.4f} 1/cm; walk-off delta = {delta:.4f} rad/cm")
print(f"weak-drive L_opt with attenuation only = {10 * weak_rf:.3f} mm")
print(f"v = 1 V with both: L_opt {10 * rf_length:.3f} mm, OMA {input_mW * rf_oma:.4f} mW")
print(f"same microwave drive at static L_opt: OMA {input_mW * rf_at_static:.4f} mW")

# Parallel-plate estimate. The depletion width is comparable with the core height,
# so fringing can raise the capacitance by about half. The corner is then near
# 70 GHz, and the loss of drive at 25 GHz is about twice as large.
doping, core_height_nm, access_resistance = 3e17, 220.0, 1.0  # cm^-3, nm, ohm cm
permittivity = 11.7 * const.epsilon_0 / 100                   # F/cm
width = np.sqrt(4 * permittivity * (built_in + bias) / (const.e * doping))
capacitance = permittivity * core_height_nm * 1e-7 / width
corner = 1 / (2 * np.pi * access_resistance * capacitance)
print(f"doping per side {doping:.1e} cm^-3; core height {core_height_nm:.0f} nm; "
      f"access resistance {access_resistance:.1f} ohm cm")
print(f"depletion width {width * 1e7:.1f} nm; capacitance {capacitance * 1e12:.3f} pF/cm")
print(f"parallel-plate RC corner {corner / 1e9:.1f} GHz; drive factor at 25 GHz "
      f"{1 / np.hypot(1, frequency / corner):.4f}")
peak_field = np.sqrt(const.e * doping * (built_in + bias + drive) / permittivity) / 1e6
breakdown_field, tunnel_field = 0.6, 20.0                     # MV/cm
print(f"peak junction field {peak_field:.3f} MV/cm; rough breakdown {breakdown_field:.1f} MV/cm")
print(f"tunnelling factor exp(-F0/F), F0 = {tunnel_field:.0f} MV/cm: "
      f"{np.exp(-tunnel_field / peak_field):.1e}")
two_photon, mode_area = 0.7e-9, 0.1e-8                        # cm/W, cm^2
extra_loss = two_photon * input_mW * 1e-3 / 2 / mode_area
print(f"two-photon coefficient {two_photon * 1e9:.1f} cm/GW; mode area {mode_area * 1e8:.1f} um^2")
print(f"two-photon loss at arm input {extra_loss:.5f} 1/cm = {100 * extra_loss / alpha:.3f} % of alpha")
thermo_optic, temperature_gap = 1.8e-4, 0.1                   # 1/K, K
bias_error = 2 * np.pi * thermo_optic * temperature_gap * best_length / (wavelength_nm * 1e-7)
print(f"thermo-optic coefficient {thermo_optic:.1e} 1/K; arm difference {temperature_gap:.1f} K")
print(f"uncorrected bias error {bias_error:.4f} rad; OMA factor {np.cos(bias_error):.4f}")

print("CHECKS")
print(f"largest error of amplitude law / input power: {law_error:.1e}")
print(f"largest relative error: L_opt {length_error:.1e}, height {height_error:.1e}")
print(f"at r = {float(r_weak):.3f}: alpha L_opt = {float(x_weak):.9f}")
print(f"coefficients: r^2 {float(coefficient_2):.6f}, r^4 {float(coefficient_4):.6f}")
print(f"penalty/r^4 = {float(penalty_coefficient):.6f}; OMA/(P0 r) = {float(weak_height):.6f}")
print("all tests passed")
```

Running it gives:

```
EXAMPLE INPUTS (rough typical values)
wavelength 1310 nm; input power 10.0 mW
single-arm Vpi L 2.00 V cm; optical loss 10.0 dB/cm
reverse bias 1.50 V; built-in voltage 0.90 V
alpha = 2.3026 1/cm; 1/alpha = 4.343 mm
power loss by a factor of e = 4.343 dB
OPTIMUM AGAINST DRIVE (v = amplitude on each arm)
v 0.10 V: kappa 0.3142 rad/cm, r 0.1364, L_opt 4.316 mm
   OMA 0.5004 mW; OMA lost at 1/alpha 0.0019 %
v 0.25 V: kappa 0.7854 rad/cm, r 0.3411, L_opt 4.185 mm
   OMA 1.2315 mW; OMA lost at 1/alpha 0.0717 %
v 0.50 V: kappa 1.5708 rad/cm, r 0.6822, L_opt 3.811 mm
   OMA 2.3432 mW; OMA lost at 1/alpha 1.0119 %
v 1.00 V: kappa 3.1416 rad/cm, r 1.3644, L_opt 2.987 mm
   OMA 4.0547 mW; OMA lost at 1/alpha 11.1979 %
WORKED CASE v = 1.00 V
alpha L_opt = 0.6877; kappa L_opt = 0.9383 rad
exp(-alpha L_opt) = 0.5027; sin(kappa L_opt) = 0.8066
phase-shifter loss at L_opt = 2.987 dB
P(+1) = 4.5410 mW; P(-1) = 0.4862 mW; OMA = 4.0547 mW
extinction ratio = 9.70 dB
NEGLECTED EFFECTS, v = 1 V (rough inputs)
loss slope 1.0 dB/cm/V; junction kappa 3.2155 rad/cm
junction mean alpha 2.3280 1/cm; L_opt 2.936 mm; OMA 4.0891 mW
microwave: 25 GHz, 15 dB/cm, index mismatch 0.30
gamma = 1.7269 1/cm; walk-off delta = 1.5719 rad/cm
weak-drive L_opt with attenuation only = 3.241 mm
v = 1 V with both: L_opt 2.777 mm, OMA 3.3485 mW
same microwave drive at static L_opt: OMA 3.3392 mW
doping per side 3.0e+17 cm^-3; core height 220 nm; access resistance 1.0 ohm cm
depletion width 143.8 nm; capacitance 1.584 pF/cm
parallel-plate RC corner 100.5 GHz; drive factor at 25 GHz 0.9704
peak junction field 0.397 MV/cm; rough breakdown 0.6 MV/cm
tunnelling factor exp(-F0/F), F0 = 20 MV/cm: 1.4e-22
two-photon coefficient 0.7 cm/GW; mode area 0.1 um^2
two-photon loss at arm input 0.00350 1/cm = 0.152 % of alpha
thermo-optic coefficient 1.8e-04 1/K; arm difference 0.1 K
uncorrected bias error 0.2579 rad; OMA factor 0.9669
CHECKS
largest error of amplitude law / input power: 5.0e-16
largest relative error: L_opt 2.3e-08, height 3.1e-15
at r = 0.001: alpha L_opt = 0.999999667
coefficients: r^2 -0.333333, r^4 0.200000
penalty/r^4 = 0.055556; OMA/(P0 r) = 0.367879
all tests passed
```
